# The one-third-voltage write scheme for a crossbar: proof and limits: a numerical check

```python
# Result under test: in a crossbar with ideal lines, the one-third write scheme
# (selected word line V, selected bit line 0, other word lines V/3, other bit
# lines 2V/3) puts exactly |V|/3 on every unselected cell, and no other static
# choice of line potentials has a smaller worst case.
# Symbols: cell voltage = word-line potential - bit-line potential;
# N = lines per side; R = cell resistance. SI units inside the program.
from itertools import permutations
import numpy as np
from scipy.optimize import linprog
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def line_potentials(n, selected, volt, word_fraction, bit_fraction):
    word = np.full(n, word_fraction * volt)
    bit = np.full(n, bit_fraction * volt)
    word[selected[0]] = volt
    bit[selected[1]] = 0.0
    return word, bit


def solve_network(word_drive, bit_drive, cell_res, wire_res, driver_res):
    """Kirchhoff solution; word lines driven at column 0, bit lines at row 0."""
    n = len(word_drive)
    word_node = np.arange(n * n).reshape(n, n)
    bit_node = word_node + n * n
    starts = [word_node.ravel(), word_node[:, :-1].ravel(),
              bit_node[:-1, :].ravel()]
    ends = [bit_node.ravel(), word_node[:, 1:].ravel(),
            bit_node[1:, :].ravel()]
    wires = np.full(n * (n - 1), 1.0 / wire_res)
    a, b = np.concatenate(starts), np.concatenate(ends)
    g = np.concatenate([1.0 / cell_res.ravel(), wires, wires])
    driven = np.concatenate([word_node[:, 0], bit_node[0, :]])
    g_drive = np.full(2 * n, 1.0 / (wire_res + driver_res))
    rows = np.concatenate([a, b, a, b, driven])
    cols = np.concatenate([a, b, b, a, driven])
    vals = np.concatenate([g, g, -g, -g, g_drive])
    size = 2 * n * n
    matrix = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsc()
    source = np.zeros(size)
    source[driven] = g_drive * np.concatenate([word_drive, bit_drive])
    potential = spsolve(matrix, source)
    return potential[word_node], potential[bit_node]


# ---- Example inputs (round values, rough hafnium-oxide memory regime)
N = 64
V = 1.5                 # V
R_ON = 50e3             # ohm
R_OFF = 1e6             # ohm, used only in the random-state test
WIRE = 2.0              # ohm per segment
DRIVER = 100.0          # ohm
FILM = 5e-9             # m
PULSE = 100e-9          # s, switching time at V
SLOPE = 0.15            # V per decade of switching time
SPREAD = 0.1            # V, standard deviation of switching voltage
SKEW = 1e-9             # s, delay between switching of line groups
R_THERMAL = 2e6         # K/W

# ---- Test: Kirchhoff network with random cell states tends to the ideal result
rng = np.random.default_rng(4)
small = 12
cells = np.exp(rng.uniform(np.log(R_ON), np.log(R_OFF), (small, small)))
ideal_limit_error = 0.0
for volt in (V, -V):
    for chosen in ((0, 0), (5, 8), (11, 11)):
        drive = line_potentials(small, chosen, volt, 1 / 3, 2 / 3)
        errors = []
        for wire in (0.01, 0.02):
            w, b = solve_network(*drive, cells, wire, 0.0)
            size_of_v = np.abs(w - b)
            expected = np.full((small, small), abs(volt) / 3)
            expected[chosen] = abs(volt)
            errors.append(np.max(np.abs(size_of_v - expected)))
        assert errors[0] < 1e-4
        # first-order effect of wire resistance: doubling it doubles the error
        assert abs(errors[1] / errors[0] - 2) < 0.02
        ideal_limit_error = max(ideal_limit_error, errors[0])

# ---- Test: optimality and uniqueness by linear programming, all lines free
m_lp, n_lp = 4, 5
n_var = m_lp + n_lp + 1          # word potentials, bit potentials, worst voltage
upper = []
for i in range(m_lp):
    for j in range(n_lp):
        if (i, j) != (0, 0):
            for sign in (1, -1):
                row = np.zeros(n_var)
                row[i], row[m_lp + j], row[-1] = sign, -sign, -1
                upper.append(row)
upper = np.array(upper)
equal = np.zeros((2, n_var))
equal[0, 0] = 1                  # selected word line at V
equal[1, m_lp] = 1               # selected bit line at 0
cost = np.zeros(n_var)
cost[-1] = 1
free = [(None, None)] * n_var
best = linprog(cost, A_ub=upper, b_ub=np.zeros(len(upper)), A_eq=equal,
               b_eq=[V, 0], bounds=free, method="highs")
assert best.status == 0 and abs(best.fun - V / 3) < 1e-6
capped = [(None, None)] * (n_var - 1) + [(None, V / 3 + 1e-6)]
for k in range(n_var - 1):
    target = V if k == 0 else V / 3 if k < m_lp else 0 if k == m_lp else 2 * V / 3
    for sign in (1, -1):
        aim = np.zeros(n_var)
        aim[k] = sign
        edge = linprog(aim, A_ub=upper, b_ub=np.zeros(len(upper)), A_eq=equal,
                       b_eq=[V, 0], bounds=capped, method="highs")
        assert edge.status == 0 and abs(edge.x[k] - target) < 1e-5

# ---- Test: power from driver potentials and line currents against closed forms
corner = (N - 1, N - 1)
powers, worst = {}, {}
for name, fractions in (("third", (1 / 3, 2 / 3)), ("half", (1 / 2, 1 / 2))):
    word, bit = line_potentials(N, corner, V, *fractions)
    current = (word[:, None] - bit[None, :]) / R_ON
    powers[name] = word @ current.sum(axis=1) - bit @ current.sum(axis=0)
    voltage_size = np.abs(word[:, None] - bit[None, :])
    voltage_size[corner] = 0
    worst[name] = voltage_size.max()
assert np.isclose(powers["third"], V**2 / R_ON * (1 + (N**2 - 1) / 9), rtol=1e-10)
assert np.isclose(powers["half"], V**2 / R_ON * (1 + (N - 1) / 2), rtol=1e-10)
assert np.isclose(worst["half"], V / 2)

# ---- Test: disturb pulses on one cell while every other cell is written once
watched = (20, 37)
plus = minus = 0
for i in range(N):
    for j in range(N):
        if (i, j) != watched:
            word, bit = line_potentials(N, (i, j), V, 1 / 3, 2 / 3)
            seen = word[watched[0]] - bit[watched[1]]
            assert np.isclose(abs(seen), V / 3)
            plus += seen > 0
            minus += seen < 0
assert plus == 2 * (N - 1) and minus == (N - 1) ** 2

# ---- Neglected effect: wire and driver resistance, far-corner cell selected
drive = line_potentials(N, corner, V, 1 / 3, 2 / 3)
resistive = {}
for name, r_driver in (("ideal drivers", 0.0), ("real drivers", DRIVER)):
    w, b = solve_network(*drive, np.full((N, N), R_ON), WIRE, r_driver)
    v_cells = w - b
    v_selected = v_cells[corner]
    others = np.abs(v_cells)
    others[corner] = 0
    column = int(np.argmax(others[N - 1]))
    resistive[name] = dict(sel=v_selected, top=others.max(),
                           ratio=others.max() / v_selected, col=column + 1,
                           word=w[N - 1, column], bit=b[N - 1, column])
    # the worst cell lies on the selected word line (or its mirror image)
    assert np.isclose(others.max(), others[N - 1].max(), rtol=1e-6)
    assert 0 < v_selected < V and others.max() / v_selected > 1 / 3
assert resistive["ideal drivers"]["top"] > V / 3
assert resistive["ideal drivers"]["bit"] < 2 * V / 3

# ---- Neglected effect: line groups switched abruptly one after another from 0
final = {"selected word": V, "other words": V / 3, "other bits": 2 * V / 3}
transient = {}
for order in permutations(final):
    now = dict.fromkeys(final, 0.0)
    peak = 0.0
    for group in order:
        now[group] = final[group]
        peak = max(peak, abs(now["selected word"] - now["other bits"]),
                   abs(now["other words"]),
                   abs(now["other words"] - now["other bits"]))
    transient[order] = peak
skew_best, skew_worst = min(transient.values()), max(transient.values())
assert np.isclose(skew_best, 2 * V / 3) and np.isclose(skew_worst, V)
for order, peak in transient.items():
    bits_before_word = order.index("other bits") < order.index("selected word")
    assert np.isclose(peak, 2 * V / 3 if bits_before_word else V)


# ---- Neglected effect: accumulated disturb under the assumed exponential law
def switching_time(volt):
    return PULSE * 10 ** ((V - volt) / SLOPE)


time_third = switching_time(V / 3)
real = resistive["real drivers"]
boosted_top = real["ratio"] * V      # linear network: all drives scaled together
time_boosted = switching_time(boosted_top)
weak_factor = 10 ** (3 * SPREAD / SLOPE)

print(f"Lines per side N: {N}")
print(f"Write voltage: {V:.2f} V; pulse: {PULSE*1e9:.0f} ns")
print(f"Cell resistance: {R_ON/1e3:.0f} kohm; film: {FILM*1e9:.0f} nm")
print(f"Wire: {WIRE:.0f} ohm per segment; driver: {DRIVER:.0f} ohm")
print(f"Other word lines: {V/3:.3f} V; other bit lines: {2*V/3:.3f} V")
print(f"Unselected-cell magnitude, ideal lines: {worst['third']:.3f} V")
print(f"Least worst-case voltage, linear program: {best.fun:.4f} V")
print(f"Largest network error at 0.01 ohm wires: {ideal_limit_error*1e6:.2f} uV")
print(f"Field, selected cell: {V/FILM*1e-8:.2f} MV/cm")
print(f"Field, unselected cell: {V/3/FILM*1e-8:.2f} MV/cm")
print(f"Array power, one-third scheme: {powers['third']*1e3:.2f} mW")
print(f"Array power, half-voltage scheme: {powers['half']*1e3:.3f} mW")
print(f"Worst unselected voltage, half-voltage scheme: {worst['half']:.3f} V")
print(f"Disturb pulses on one cell, +V/3: {plus}; -V/3: {minus}")
for name, res in resistive.items():
    print(f"Resistive wires, {name}:")
    print(f"  selected-cell voltage: {res['sel']:.4f} V")
    print(f"  largest unselected magnitude: {res['top']:.4f} V")
    print(f"  ratio of the two: {res['ratio']:.4f}")
    print(f"  worst cell on selected word line: column {res['col']}")
    print(f"  word node there: {res['word']:.4f} V; bit node: {res['bit']:.4f} V")
print(f"Drive voltage restoring {V} V on the cell: {V*V/real['sel']:.3f} V")
print(f"Largest unselected magnitude then: {boosted_top:.4f} V")
print(f"Switching time without higher drive: "
      f"{switching_time(real['sel'])*1e9:.0f} ns")
print(f"Switched in sequence, best order peak: {skew_best:.3f} V")
print(f"Switched in sequence, worst order peak: {skew_worst:.3f} V")
print(f"Assumed skew: {SKEW*1e9:.0f} ns; law: {SLOPE:.2f} V per decade")
print(f"Skews to switch a cell, best order: {switching_time(skew_best)/SKEW:.2e}")
print(f"Skews to switch a cell, worst order: {switching_time(skew_worst)/SKEW:.0f}")
print(f"Switching time at V/3: {time_third:.3f} s")
print(f"Array rewrites to disturb, +V/3 pulses: {time_third/(plus*PULSE):.2e}")
print(f"Array rewrites to disturb, -V/3 pulses: {time_third/(minus*PULSE):.0f}")
print(f"Switching time at boosted worst cell: {time_boosted:.4f} s")
print(f"Switching-voltage spread: {SPREAD:.2f} V (one standard deviation)")
print(f"Time reduction for a cell 3 deviations weak: factor {weak_factor:.0f}")
print(f"Assumed thermal resistance: {R_THERMAL:.1e} K/W")
print(f"Heating by own power alone, selected cell: {R_THERMAL*V**2/R_ON:.0f} K")
print(f"Heating by own power alone, unselected cell: {R_THERMAL*(V/3)**2/R_ON:.0f} K")
print("finished without a failed check")
```

Running it gives:

```
Lines per side N: 64
Write voltage: 1.50 V; pulse: 100 ns
Cell resistance: 50 kohm; film: 5 nm
Wire: 2 ohm per segment; driver: 100 ohm
Other word lines: 0.500 V; other bit lines: 1.000 V
Unselected-cell magnitude, ideal lines: 0.500 V
Least worst-case voltage, linear program: 0.5000 V
Largest network error at 0.01 ohm wires: 5.38 uV
Field, selected cell: 3.00 MV/cm
Field, unselected cell: 1.00 MV/cm
Array power, one-third scheme: 20.52 mW
Array power, half-voltage scheme: 1.463 mW
Worst unselected voltage, half-voltage scheme: 0.750 V
Disturb pulses on one cell, +V/3: 126; -V/3: 3969
Resistive wires, ideal drivers:
  selected-cell voltage: 1.4124 V
  largest unselected magnitude: 0.5351 V
  ratio of the two: 0.3788
  worst cell on selected word line: column 1
  word node there: 1.4987 V; bit node: 0.9636 V
Resistive wires, real drivers:
  selected-cell voltage: 1.2898 V
  largest unselected magnitude: 0.5123 V
  ratio of the two: 0.3972
  worst cell on selected word line: column 1
  word node there: 1.4353 V; bit node: 0.9230 V
Drive voltage restoring 1.5 V on the cell: 1.744 V
Largest unselected magnitude then: 0.5958 V
Switching time without higher drive: 2519 ns
Switched in sequence, best order peak: 1.000 V
Switched in sequence, worst order peak: 1.500 V
Assumed skew: 1 ns; law: 0.15 V per decade
Skews to switch a cell, best order: 2.15e+05
Skews to switch a cell, worst order: 100
Switching time at V/3: 0.464 s
Array rewrites to disturb, +V/3 pulses: 3.68e+04
Array rewrites to disturb, -V/3 pulses: 1169
Switching time at boosted worst cell: 0.1066 s
Switching-voltage spread: 0.10 V (one standard deviation)
Time reduction for a cell 3 deviations weak: factor 100
Assumed thermal resistance: 2.0e+06 K/W
Heating by own power alone, selected cell: 90 K
Heating by own power alone, unselected cell: 10 K
finished without a failed check
```
